\section*{Logarithmic repulsion of 180-degree walls in a thin isolated polar sheet}

\section{The force that a local energy misses}

A domain code that charges each area of a polar sheet the depolarization energy $P^2d/2\epsilon_0$ finds no electrostatic force between two 180-degree walls. That energy is the same for both signs of $P$, so it does not change when a reversed strip widens. Cutting off the dipole interaction at a range shorter than the strip width gives zero force too, as shown below. The walls are then left with their short-range attraction, if they have one, and a strip that should widen stays still or closes.

The missing term is a repulsion. For a strip of width $w$ in a sheet of thickness $d\ll w$, the energy per unit wall length is $-(2P^2d^2/\pi\epsilon_0)\ln(w/d)$ plus a constant.

\section{Model and charge energy}

The sheet lies in the $xy$ plane with its faces at $z=\pm d/2$. Its polarization is $P\,s(x)$ along $+z$, with $s=-1$ for $|x|<w/2$ and $s=+1$ elsewhere. The magnitude $P$ is rigid, the walls are sharp, straight and parallel to $y$, and there are no electrodes or free charges. The permittivity is $\epsilon_0$ inside and outside. The walls run from one free edge of the sheet to the other, so that widening the strip creates no new wall. Wall length is taken as infinite at first, and energies are per unit length along $y$.

The bound charge densities are $+Ps$ on the top face and $-Ps$ on the bottom face. A line charge $\lambda$ has potential $-(\lambda/2\pi\epsilon_0)\ln r$ up to a constant, which cancels between the two faces. With $u=x-x'$, the potential on the top face is
\begin{align}
\phi_t(x)&=-\frac{P}{2\pi\epsilon_0}\int s(x')\left[\ln|u|-\ln\sqrt{u^2+d^2}\right]dx'\nonumber\\
&=\frac{P}{4\pi\epsilon_0}\int s(x')\,g(u)\,dx',\qquad
g(u)=\ln\!\left(1+\frac{d^2}{u^2}\right).
\label{phi}
\end{align}
By symmetry $\phi_b=-\phi_t$. The energy is half the sum of charge times potential, and the two faces contribute equally:
\begin{equation}
U_{\rm tot}=\frac12\int\left[Ps\,\phi_t-Ps\,\phi_b\right]dx
=\frac{P^2}{4\pi\epsilon_0}\iint s(x)s(x')\,g(x-x')\,dx\,dx'.
\label{utot}
\end{equation}

The uniform sheet checks the prefactor. Integration by parts gives
\begin{equation}
\int g\,du=u\ln\!\left(1+\frac{d^2}{u^2}\right)+2d\arctan\frac ud,
\label{prim}
\end{equation}
because $u\,g'(u)=-2d^2/(u^2+d^2)$. Over the whole line this is $2\pi d$, so the energy per area is $P^2d/2\epsilon_0$, as for a field $P/\epsilon_0$ filling the thickness.

\section{Energy of the reversed strip}

Subtract the energy of the uniform sheet before letting its width go to infinity. The product $ss'$ differs from 1 only if one point is inside the strip and the other outside. There $ss'-1=-2$, and each such pair occurs in two orders. Hence
\begin{equation}
U(w)=-\frac{P^2}{\pi\epsilon_0}\int_{\rm in}dx\int_{\rm out}dx'\,g(x-x').
\label{inout}
\end{equation}
This converges for an infinite sheet, since $g\simeq d^2/u^2$ at large distance. A single wall has no such finite energy: both of its sides are unbounded, and the same integral grows as the logarithm of the sheet width. The uniform sheet is therefore the reference.

For a given distance $u>0$, the points of the strip whose right-hand partner $x+u$ lies outside fill a length $\min(u,w)$. The left-hand partners give the same length, so
\begin{equation}
A\equiv\int_{\rm in}\int_{\rm out}g
=2\int_0^w u\,g\,du+2w\int_w^\infty g\,du .
\label{count}
\end{equation}
The first integral follows from $\int u\ln(u^2+c^2)\,du=\tfrac12[(u^2+c^2)\ln(u^2+c^2)-u^2]$, used with $c=d$ and $c=0$ and subtracted:
\begin{align}
2\int_0^w u\,g\,du&=(w^2+d^2)\ln(w^2+d^2)-w^2\ln w^2-d^2\ln d^2\nonumber\\
&=w^2\ln\!\left(1+\frac{d^2}{w^2}\right)+d^2\ln\!\left(1+\frac{w^2}{d^2}\right).
\end{align}
The second follows from Eq.~(\ref{prim}), whose value at infinity is $\pi d$, together with $\pi/2-\arctan(w/d)=\arctan(d/w)$:
\begin{equation}
T(w)\equiv\int_w^\infty g\,du
=2d\arctan\frac dw-w\ln\!\left(1+\frac{d^2}{w^2}\right).
\label{tail}
\end{equation}
Adding the first integral and $2wT$ gives
\begin{equation}
U=-\frac{P^2}{\pi\epsilon_0}\left[d^2\ln\!\left(1+\frac{w^2}{d^2}\right)
-w^2\ln\!\left(1+\frac{d^2}{w^2}\right)+4wd\arctan\frac dw\right].
\label{energy}
\end{equation}

\section{Force, sign and limits}

In Eq.~(\ref{count}) the derivative of the first term, $2wg(w)$, cancels the contribution $-2wg(w)$ from the lower limit of the second. What remains is $dA/dw=2T$, so the force per unit length that separates the walls is
\begin{equation}
f=-\frac{dU}{dw}=\frac{2P^2}{\pi\epsilon_0}\,T(w).
\label{force}
\end{equation}
Since $g>0$, the electrostatic force in this model is repulsive at every width.

For $w\gg d$ put $t=d/w$ and use $\arctan t=t-t^3/3+\dots$ and $\ln(1+t^2)=t^2-t^4/2+\dots$. Then
\begin{equation}
T=\left(\frac{2d^2}{w}-\frac{2d^4}{3w^3}\right)-\left(\frac{d^2}{w}-\frac{d^4}{2w^3}\right)+\dots
=\frac{d^2}{w}-\frac{d^4}{6w^3}+\dots
\end{equation}
and
\begin{equation}
f=\frac{2P^2d^2}{\pi\epsilon_0 w}\left[1-\frac{d^2}{6w^2}+\dots\right].
\label{far}
\end{equation}
In the bracket of Eq.~(\ref{energy}), the three terms become $2d^2\ln(w/d)+d^2t^2$, $-d^2+d^2t^2/2$ and $4d^2-4d^2t^2/3$. Their sum gives
\begin{equation}
U=-\frac{2P^2d^2}{\pi\epsilon_0}\left[\ln\frac wd+\frac32+\frac{d^2}{12w^2}+\dots\right].
\label{log}
\end{equation}
The leading force is already good at moderate widths: the full force is 0.878 of it at $w=d$, 0.982 at $w=3d$ and 0.998 at $w=10d$.

In the opposite limit $w\to0$, $T\to\pi d$ and $f\to2P^2d/\epsilon_0$. This is the gain per area from reversing a sliver of dipoles in the full depolarizing field $P/\epsilon_0$. It is finite, so the logarithm must not be continued to small $w$. In practice sharp walls fail before this limit is reached.

Equations (\ref{energy}) and (\ref{force}) were tested against energies integrated directly from the potentials of charged faces, for a sheet of width $400d$ and strips of width $2d$, $10d$ and $40d$. With the finite sheet width included in the formulas, energies agreed within $10^{-6}P^2d^2/\epsilon_0$ and forces within a relative $10^{-4}$.

\section{The force as a voltage at the wall}

A code that tracks walls needs the force on each one. Let $V=\phi_t-\phi_b=2\phi_t$. Moving the right wall outward by $\delta x$ changes the top charge by $-2P\,\delta x$ and the bottom charge by $+2P\,\delta x$. To first order the energy changes by $-2PV\,\delta x$, hence $f=2PV$.

At the right wall, the material to its right has $s=+1$. To its left, $s=-1$ up to distance $w$ and $s=+1$ beyond. Equation (\ref{phi}) then gives
\begin{equation}
V=\frac{P}{2\pi\epsilon_0}\left[\int_0^\infty g\,du-\int_0^w g\,du+\int_w^\infty g\,du\right]
=\frac{P}{\pi\epsilon_0}T(w),
\label{voltage}
\end{equation}
which reproduces Eq.~(\ref{force}). The near regions on the two sides of the wall cancel. What is left comes from material farther away than the other wall: its dipoles point up, their stray field at the wall points down, and a downward field favours the reversed strip.

The same bracket shows the effect of a cutoff. If interactions are dropped for $|x-x'|>R$, with $R>w$, both infinite limits become $R$, and at leading order
\begin{equation}
f_R=\frac{2P^2d^2}{\pi\epsilon_0}\left(\frac1w-\frac1R\right).
\end{equation}
The relative error is $-w/R$. If the cutoff applies instead to the full distance between dipoles, the integral of $1/r^3$ along $y$ stops at $|y|=\sqrt{R^2-u^2}$ and gives $2\sqrt{R^2-u^2}/(Ru^2)$ in place of $2/u^2$. Integrated from $w$ to $R$, this is $2[1/w-\pi/(2R)]$ for $R\gg w$, so the relative error becomes $-\pi w/(2R)$. For $R<w$ the two sides cancel completely and the force is zero. A cutoff chosen as a multiple of $d$ is therefore unsafe; it must be large compared with $w$.

\section{Sheet edges}

For a centred strip in a sheet of finite width $L$, the right side in Eq.~(\ref{voltage}) ends at $(L-w)/2$ and the left side at $(L+w)/2$. Then
\begin{align}
f&=\frac{P^2}{\pi\epsilon_0}\left[2T(w)-T\!\left(\frac{L-w}2\right)-T\!\left(\frac{L+w}2\right)\right]\nonumber\\
&\simeq\frac{2P^2d^2}{\pi\epsilon_0}\left[\frac1w-\frac1{L-w}-\frac1{L+w}\right],
\label{edges}
\end{align}
where the second line takes all distances much larger than $d$. The edges push the walls inward. The bracket vanishes when $L^2-w^2=2Lw$, so for walls much longer than $L$ the balance width is $w=(\sqrt2-1)L\simeq0.414L$. A narrower strip widens and a wider one shrinks, as long as it stays centred. The logarithmic law thus needs $d\ll w\ll L$, with a relative correction of about $-2w/L$.

\section{Background permittivity and a nearby gate}

Suppose the sheet has an isotropic relative background permittivity $\epsilon$, and let $P_s$ be the polarization present at zero field. Take a face charge $\pm\sigma\cos qx$ with $q>0$. The potential is odd in $z$, proportional to $\sinh qz$ inside and decaying as $e^{-q|z|}$ outside. The jump in normal displacement at the top face fixes its amplitude there:
\begin{equation}
\epsilon_0q\,\phi+\epsilon\epsilon_0q\coth\!\left(\frac{qd}2\right)\phi=\sigma .
\end{equation}
For $qd\ll1$, $\coth(qd/2)\simeq2/(qd)$ and
\begin{equation}
\phi\simeq\frac{\sigma d}{2\epsilon_0\epsilon}\left(1-\frac{qd}{2\epsilon}\right).
\end{equation}
The first term is local and exerts no force between distant walls. The second, proportional to $|q|$, produces the $1/u^2$ interaction. It differs from the vacuum case by the factor $1/\epsilon^2$, so the far force is that of Eq.~(\ref{far}) with $P$ replaced by $P_s/\epsilon$.

This quotient is the total polarization of the uniform sheet. Zero displacement requires $E=-P_s/(\epsilon\epsilon_0)$, and adding the induced part gives $P_s+(\epsilon-1)\epsilon_0E=P_s/\epsilon$. The leading law therefore keeps its vacuum form if $Pd$ is the total dipole moment per area. A Fourier integral with $\epsilon=5$ and $w=50d$ gives 1.0001 times the law. Inserting $P_s$ instead would overestimate the force by $\epsilon^2$.

A grounded gate at distance $h\gg d$ below the sheet breaks the assumption of isolation. The image of an upward dipole is an upward dipole at depth $2h$. Two parallel vertical dipoles at vertical offset $z$ interact as $1/r^3-3z^2/r^5$. Integrated along $y$, this gives $2(u^2-z^2)/(u^2+z^2)^2$, compared with $2/u^2$ for $z=0$. The tail integral for $w\gg d$ becomes
\begin{equation}
T=d^2\int_w^\infty\left[\frac1{u^2}+\frac{u^2-4h^2}{(u^2+4h^2)^2}\right]du
=d^2\left[\frac1w+\frac{w}{w^2+4h^2}\right],
\end{equation}
since $-u/(u^2+4h^2)$ is the primitive of the image term. One gate strengthens the repulsion, by a factor that approaches 2 for $h\ll w$.

\section{Example: a suspended polar bilayer}

The parameters are rough, rounded values in the regime of a boron nitride bilayer with polar stacking: $P=0.30\ \mu$C/cm$^2$, $d=0.33$ nm, a square sheet of side 10\,000 nm, and 300 K. The strip is 100 nm wide, so $w/d\simeq303$. The dipole density is
\begin{equation}
Pd=(3.0\times10^{-3}\ {\rm C/m^2})(0.33\times10^{-9}\ {\rm m})=0.99\ {\rm pC/m}.
\end{equation}
The coefficient of the logarithm is
\begin{equation}
C=\frac{2(Pd)^2}{\pi\epsilon_0}=4.4\times10^{-4}\ {\rm eV/nm},
\end{equation}
and the force is $C/w=4.4\times10^{-6}$ eV/nm$^2$, or 0.70 $\mu$N/m. A uniform applied field $E$ exerts a force $2PdE$ on a wall. The repulsion thus equals the effect of a field $f/(2Pd)=0.0036$ MV/cm.

Widening the strip from 100 to 200 nm releases $C\ln2=3.0\times10^{-4}$ eV/nm. Over a wall length of 10\,000 nm this is about 3 eV, compared with $k_BT=0.026$ eV. These figures use the infinite-sheet law.

\subsection{Size of the neglected effects}

\emph{Finite sheet.} Equation (\ref{edges}) multiplies the force by 0.98. If the walls also have finite length $\ell$, the dipole interaction $1/r^3$ is summed over that length:
\begin{equation}
\int_0^\ell\!\!\int_0^\ell\frac{dy\,dy'}{[u^2+(y-y')^2]^{3/2}}
=2\int_0^\ell\frac{(\ell-v)\,dv}{(u^2+v^2)^{3/2}}
=\frac{2(\sqrt{\ell^2+u^2}-u)}{u^2}.
\end{equation}
For long walls this is $2\ell/u^2$. The ratio of the two, placed under the tail integrals, lowers the factor to 0.94. For straight walls in a clean, suspended sheet this is the largest of the corrections estimated here.

\emph{Wall width.} Take a profile $\tanh(x/\delta)$ with a rough $\delta=5$ nm. The force becomes an average of $1/(w+a-b)$ over independent displacements $a,b$ of the two walls, each with variance $\pi^2\delta^2/12$. Expansion to second order gives a factor $1+\pi^2\delta^2/(6w^2)$, an increase of 0.4 percent.

\emph{Short-range attraction.} Overlapping walls that can annihilate attract. In units of $\delta$, take the energy density $s'^2/2+W(s)$ with $W=(1-s^2)^2/2$, for which one wall costs $4/3$. At the midpoint between walls a distance $R$ apart, each tail deviates from $s=-1$ by $a=2e^{-R}$. In each half, add the other wall's tail $\eta$ to the profile $s_1$ of the near wall. Since $s_1''=W'(s_1)$, the first-order energy is the boundary term $s_1'\eta=(-2a)(a)$. The leading second-order part is the energy this tail has in an isolated wall. The two halves give $-4a^2=-16e^{-2R}$. With a wall energy $\gamma$ this is
\begin{equation}
U_{\rm sr}=-12\gamma e^{-2w/\delta},\qquad
|f_{\rm sr}|=\frac{24\gamma}{\delta}e^{-2w/\delta}.
\end{equation}
Direct integration at $R=8$ agreed within 2 percent. For a rough $\gamma=1$ eV/nm, the attraction at 100 nm is $2\times10^{-17}$ eV/nm$^2$, which is negligible. It equals the repulsion near 32 nm. Somewhat below that separation, this model makes the strip close, so a code should not apply the logarithmic force alone there.

\emph{Temperature.} Assume that the wall energy does not depend on the wall's direction. A wall pinned at both ends then acts as a string of tension $\gamma$. In a real bilayer the energy generally does depend on direction, and the tension is $\gamma+\gamma''$, with the derivatives taken with respect to the wall's angle. This can change the displacements below considerably. A force $F$ at its middle displaces it by $F\ell/4\gamma$, so equipartition gives a variance $k_BT\ell/4\gamma$ and an rms displacement of 8 nm. Using this mid-wall variance for both walls in the same second-order average changes the force by 1.3 percent. This counts only fluctuations about straight walls. The steady repulsion also bows a pinned wall: at constant force the sag at its middle is $f\ell^2/8\gamma=55$ nm, or about 35 nm if the force falls as $1/w$ while both walls bow. The force quoted for the example therefore applies to straight walls 100 nm apart, not to the bowed shape that pinned walls would take.

\emph{Field and charge.} The depolarizing field is 3.4 MV/cm, but the voltage across the sheet is 0.11 V, far below the several volts that would correspond to the band gap. Interband breakdown across the bilayer is therefore not expected to limit the example. Adsorbed charge is more serious. With vacuum permittivity inside the sheet, $1.9\times10^{12}$ elementary charges per cm$^2$ on each face, about one per 50 nm$^2$ and opposite in sign to the bound charge, would cancel the polarization. With a background permittivity $\epsilon$ the number is $\epsilon$ times larger. If such charge follows the domains, the repulsion can vanish. If it instead stays fixed and uniform, with the sign that screens the surrounding domain, it acts as a bias field that closes the strip. A charge density $Pd/(\pi w)$ on each face, here only about $2\times10^9$ elementary charges per cm$^2$, is then enough to offset the repulsion.

\subsection{Comparison with real bilayers}

Polar bilayers made by a small twist form networks of roughly triangular domains. The isolated straight strip is thus an idealization, and in a network the wall tension acts at the junctions. Even a strip that closes on itself inside the sheet has end walls, whose cost of about 2 eV per nm of widening far exceeds the total repulsive force of $0.044$ eV/nm on a wall 10\,000 nm long. Defects can also hold the walls. Without help from thermal activation, the strip widens only if the field needed to free a wall is below about 0.0036 MV/cm at $w=100$ nm, a condition that becomes stricter as $1/w$. A sheet suspended over one gate falls under the image formula above, which can raise the force by up to a factor of 2. For a sheet supported on a dielectric spacer that formula does not apply as it stands, because it assumes vacuum between sheet and gate. The numerical output follows.

\section*{Computed values}
\begin{verbatim}
REDUCED UNITS: exact force / (2 P^2 d^2/(pi eps0 w))
  w/d =    1: 0.87765
  w/d =    3: 0.98226
  w/d =   10: 0.99834
  w/d =   30: 0.99981
Constant added to ln(w/d), at w/d = 300: 1.50000
First correction times -6 w^2/d^2, at w/d = 20: 0.9990
Balance width / sheet width, L/d = 400: 0.4142
Far force / law, background 5, w/d = 50: 1.00013
EXAMPLE INPUTS (rough values)
  polarization P: 0.30 uC/cm2
  thickness d: 0.33 nm
  strip width w: 100 nm
  sheet width and wall length: 10000 nm
  temperature: 300 K
  wall half-width: 5.0 nm
  wall energy: 1.0 eV/nm
EXAMPLE RESULTS (infinite sheet)
  w/d: 303
  dipole density P d: 0.990 pC/m
  logarithmic coefficient: 4.398e-04 eV/nm
  force per wall length: 4.398e-06 eV/nm2
  the same force: 0.705 uN/m
  equivalent field on a wall: 3.559e-03 MV/cm
  energy released, w to 2w: 3.049e-04 eV/nm
  the same for the whole wall length: 3.05 eV
  thermal energy kT: 0.0259 eV
NEGLECTED EFFECTS
  force factor, finite sheet width only: 0.9800
  force factor, finite width and wall length: 0.9433
  force factor, finite wall width: 1.0042
  short-range attraction at w: 2.0e-17 eV/nm2
  attraction equals repulsion at: 31.9 nm
  thermal rms displacement at mid-wall: 8.0 nm
  its relative effect on the force: 0.0129
  depolarizing field: 3.39 MV/cm
  voltage drop across the sheet: 0.112 V
  adsorbed charges that cancel P: 1.87e+12 per cm2
\end{verbatim}
